**Numerical test of the percolation conductivity for an exponential density of states**

The program tests \(\sigma=\sigma_0[\pi N_t\delta(T_0/T)^3/((2\alpha)^3B_c\Gamma(1-T/T_0)\Gamma(1+T/T_0))]^{T_0/T}\), where \(N_t\) is the site density, \(\delta\) the occupied fraction, \(kT_0\) the width of the tail, \(\alpha^{-1}\) the decay length and \(B_c\) the critical number of bonds per site. Quadrature is asserted to reproduce the filling relation at 100 K and the limiting bond count. Periodic random networks give \(B_c\approx0.67\), against 2.7 for sites of equal range. Separate networks with the full bond exponent are asserted to match the predicted threshold within 0.5 at 80 and 100 K, and the density exponent \(T_0/T\) within 6% at 80, 100 and 300 K, for fillings of \(10^{-5}\) to \(10^{-4}\). At fillings of \(3\times10^{-4}\) to \(10^{-3}\) the limiting law is not asserted: the exponent at 80 K falls below 5, and the program asserts that it lies below the dilute value. The printed 4.54 is a mean over four small networks and is uncertain by several tenths. Kirchhoff's equations on small complete networks are asserted to give the power law at 100 K within 10%, and the output shows 4.00. A numerical Poisson solution is asserted to give a field-effect mobility equal to the local mobility at the interface within 3%, with a local conductivity assumed.

## Numerical check

```python
"""Percolation conductivity of an exponential density of states.

Result under test (dilute limit):
  sigma = sigma0 * [pi Nt d (T0/T)^3 / ((2a)^3 Bc G(1-T/T0) G(1+T/T0))]^(T0/T)
and mobility ~ d^(T0/T-1).  Nt: site density, d: occupied fraction of sites,
T0: width of the DOS as a temperature, a: inverse decay length, G: gamma
function, Bc: critical mean number of bonds per site.  Bond conductances are
exp(-s), s = 2 a R + (|Ei-EF| + |Ej-EF| + |Ei-Ej|)/(2kT).
Lengths are in nm; reduced energies are in units of k*T0 unless stated.
"""
import numpy as np
from scipy.constants import k as KB, e as QE, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, csr_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import gamma

rng = np.random.default_rng(20)
T0, NT, ALPHA, SIGMA0, EPS_R = 400.0, 1.0, 2.0, 1.0e7, 3.0
T_MAIN = 100.0
D_LOW, D_HIGH = 1.0e-5, 1.0e-4          # dilute range, where the law is tested
FILLINGS = (D_LOW, D_HIGH, 3.0e-4, 1.0e-3)   # last two: approach to the limit
KT0_EV = KB * T0 / QE


def gamma_factor(T):
    return gamma(1 - T / T0) * gamma(1 + T / T0)


def occupation(y, T):
    """Filled fraction by quadrature over x = E/(k T0); y = EF/(k T0)."""
    f = lambda x: np.exp(x) / (1 + np.exp((x - y) * T0 / T))
    edges = [y - 30, y - 5, y, min(y + 5, 0.0), 0.0]
    return sum(quad(f, a, b, epsabs=1e-15, epsrel=1e-9)[0]
               for a, b in zip(edges[:-1], edges[1:]) if b > a)


def fermi_level(d, T):
    return brentq(lambda y: np.log(occupation(y, T) / d), -18, -3)


# ---------- filling of the exponential tail ----------
for d in FILLINGS:
    y = np.log(d / gamma_factor(T_MAIN))
    assert abs(occupation(y, T_MAIN) / d - 1) < 1e-5


# ---------- bonds per site, all energy terms, against the tail limit ----------
def bond_count_ratio(depth, T):
    """Full bonds per site / limiting form; depth = s*T/T0."""
    t = T / T0
    s = depth / t
    m = 1600
    u = -s + (np.arange(m) + 0.5) * 2 * s / m      # (E-EF)/kT
    du = 2 * s / m
    a, b = u[:, None], u[None, :]
    energy_part = (abs(a) + abs(b) + abs(a - b)) / 2
    volume = 4 * np.pi / 3 * np.clip(s - energy_part, 0, None) ** 3
    weight = t * np.exp(t * u) * du
    full = weight @ volume @ weight / weight.sum()
    return full / (np.pi * np.exp(depth) / t ** 3)


ratio_6, ratio_12 = bond_count_ratio(6, T_MAIN), bond_count_ratio(12, T_MAIN)
assert abs(ratio_6 - 1) < 0.05 and abs(ratio_12 - 1) < 0.005


# ---------- percolation thresholds of periodic random networks ----------
def bonds_within_reach(points, box, reach):
    """All pairs whose distance is below the reach of both sites."""
    found = []
    for shell in range(int(min(reach.max(), box / 2 - 1)) + 1):
        ids = np.flatnonzero(reach > shell)
        if len(ids) < 2:
            break
        tree = cKDTree(points[ids], boxsize=box)
        pairs = tree.query_pairs(shell + 1.0, output_type='ndarray')
        i, j = ids[pairs[:, 0]], ids[pairs[:, 1]]
        diff = points[i] - points[j]
        diff -= box * np.round(diff / box)
        r = np.sqrt((diff ** 2).sum(axis=1))
        ok = (r >= shell) & (r < np.minimum(reach[i], reach[j]))
        found.append((i[ok], j[ok], r[ok]))
    return [np.concatenate(part) for part in zip(*found)]


def wrapping_threshold(points, box, reach, weight_of):
    """Smallest weight at which a cluster closes on itself around the box.

    Two copies of the box are joined through one face: a cluster winds
    around the box when a site is connected to its own copy.
    """
    n = len(points)
    i, j, r = bonds_within_reach(points, box, reach)
    w = weight_of(i, j, r)
    order = np.argsort(w)
    i, j, w = i[order], j[order], w[order]
    crosses = np.abs(points[i] - points[j]) > box / 2

    def wraps(count):
        a, b = i[:count], j[:count]
        for axis in range(3):
            c = crosses[:count, axis].astype(int)
            rows = np.concatenate([a, a + n])
            cols = np.concatenate([b + n * c, b + n * (1 - c)])
            graph = coo_matrix((np.ones(2 * count), (rows, cols)),
                               shape=(2 * n, 2 * n))
            label = connected_components(graph, directed=False)[1]
            if np.any(label[:n] == label[n:]):
                return True
        return False

    low, high = 0, len(w)
    assert wraps(high), "candidate bonds do not percolate"
    while high - low > 1 and w[high - 1] - w[low] > 5e-4 * w[high - 1]:
        mid = (low + high) // 2
        if wraps(mid):
            high = mid
        else:
            low = mid
    return w[high - 1]


def critical_density(n, samples, equal_range):
    """Critical scaled site density: bond if R < min(x_i, x_j)."""
    box, values = n ** (1 / 3), []
    for _ in range(samples):
        points = rng.random((n, 3)) * box
        x = np.ones(n) if equal_range else rng.exponential(size=n)
        w = wrapping_threshold(points, box, x,
                               lambda i, j, r: r / np.minimum(x[i], x[j]))
        values.append(w ** 3)
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(samples)


n_small, err_small = critical_density(5000, 16, False)
N_C, err_nc = critical_density(24000, 8, False)
n_equal, err_equal = critical_density(16000, 5, True)
B_C, B_EQUAL = np.pi * N_C, 4 * np.pi / 3 * n_equal
assert abs(n_small / N_C - 1) < 0.08      # finite-size shift and sampling
assert abs(B_EQUAL - 2.74) < 0.12         # established equal-range threshold


def percolation_level(T):
    return np.log(N_C * (2 * ALPHA * T / T0) ** 3 / NT)


def conductivity(d, T, bonds=None):
    bonds = B_C if bonds is None else bonds
    base = (np.pi * NT * d * (T0 / T) ** 3
            / ((2 * ALPHA) ** 3 * bonds * gamma_factor(T)))
    return SIGMA0 * base ** (T0 / T)


# ---------- independent networks with the full bond exponent ----------
def simulated_exponents(T, n, samples):
    """Mean critical exponent for each filling, same networks for all."""
    box, result = (n / NT) ** (1 / 3), []
    levels = [fermi_level(d, T) for d in FILLINGS]
    for _ in range(samples):
        points = rng.random((n, 3)) * box
        energy = np.log(1 - rng.random(n))
        row = []
        for y in levels:
            u_all = (energy - y) * T0 / T
            s_max = (percolation_level(T) - y) * T0 / T + 2.0
            reach = (s_max - np.abs(u_all)) / (2 * ALPHA)
            active = reach > 0            # other sites can form no bond
            u = u_all[active]
            row.append(wrapping_threshold(
                points[active], box, reach[active],
                lambda i, j, r: 2 * ALPHA * r + (np.abs(u[i]) + np.abs(u[j])
                                                 + np.abs(u[i] - u[j])) / 2))
        result.append(row)
    return np.mean(result, axis=0), levels


sim, slope_dilute, slope_dense = {}, {}, {}
for T, n, samples in ((80.0, 40000, 4), (100.0, 30000, 4), (300.0, 12000, 2)):
    sim[T], levels = simulated_exponents(T, n, samples)
    s = sim[T]
    slope_dilute[T] = (s[0] - s[1]) / np.log(FILLINGS[1] / FILLINGS[0])
    slope_dense[T] = (s[2] - s[3]) / np.log(FILLINGS[3] / FILLINGS[2])
    assert abs(slope_dilute[T] / (T0 / T) - 1) < 0.06, (T, slope_dilute[T])
    if T < 200:
        assert percolation_level(T) < 0
        for d, value in zip((D_LOW, D_HIGH), s):
            # 0.5 covers sampling noise of the threshold times T0/T
            gap = value + np.log(conductivity(d, T) / SIGMA0)
            assert abs(gap) < 0.5, (T, d, gap)
    else:
        # at the same Fermi level, missing states above the edge cannot lower s;
        # placing all sites at the edge gives an upper bound
        s_untruncated = (percolation_level(T) - levels[1]) * T0 / T
        s_range_only = (-levels[1] * T0 / T
                        + 2 * ALPHA * (n_equal / NT) ** (1 / 3))
        assert s_untruncated - 0.1 < s[1] < s_range_only + 0.1
# a Fermi level close to the percolation level weakens the power law
assert slope_dense[80.0] < slope_dilute[80.0]


# ---------- Kirchhoff equations on complete small networks ----------
def log_conductance(s, left, right, cut=np.inf):
    g = np.where(s <= cut, np.exp(-s), 0.0)
    label = connected_components(csr_matrix(g), directed=False)[1]
    inner = np.isin(label, label[left | right]) & ~left & ~right
    total = g.sum(axis=1)[inner]
    scale = 1 / np.sqrt(total)
    matrix = np.eye(len(total)) - scale[:, None] * g[np.ix_(inner, inner)] * scale
    source = g[np.ix_(inner, left)].sum(axis=1) * scale
    volt = solve(matrix, source, assume_a='pos') * scale
    current = (g[np.ix_(right, inner)] @ volt).sum() + g[np.ix_(right, left)].sum()
    return np.log(current)


def spanning_exponent(s, left, right):
    low, high = 0.0, 80.0
    while high - low > 0.01:
        mid = (low + high) / 2
        label = connected_components(csr_matrix(s <= mid), directed=False)[1]
        if np.intersect1d(label[left], label[right]).size:
            high = mid
        else:
            low = mid
    return high


slopes, kept, offsets = [], [], []
n_sites = 1100
side = (n_sites / NT) ** (1 / 3)
for _ in range(6):
    points = rng.random((n_sites, 3)) * side
    energy = np.log(1 - rng.random(n_sites))
    left, right = points[:, 0] < 1.5, points[:, 0] > side - 1.5
    dist = np.sqrt(((points[:, None] - points[None]) ** 2).sum(axis=2))
    logs = []
    for d in (D_LOW, D_HIGH):
        u = (energy - fermi_level(d, T_MAIN)) * T0 / T_MAIN
        a, b = u[:, None], u[None, :]
        s = 2 * ALPHA * dist + (abs(a) + abs(b) + abs(a - b)) / 2
        np.fill_diagonal(s, 1e4)          # no bond of a site with itself
        logs.append(log_conductance(s, left, right))
    s_span = spanning_exponent(s, left, right)
    slopes.append((logs[1] - logs[0]) / np.log(D_HIGH / D_LOW))
    kept.append(np.exp(log_conductance(s, left, right, s_span + 4) - logs[1]))
    offsets.append(logs[1] + s_span)
slope_kirchhoff, kept_mean = np.mean(slopes), np.mean(kept)
assert abs(slope_kirchhoff / (T0 / T_MAIN) - 1) < 0.10
assert kept_mean > 0.5 and abs(np.mean(offsets)) < 3


# ---------- transistor: Poisson equation in a film of finite thickness ----------
FILM = 500e-9
NT_SI, EPS = NT * 1e27, EPS_R * epsilon_0
POWER = T0 / T_MAIN
d_back_limit = 2 * EPS * KB * T0 / (QE ** 2 * NT_SI) * (np.pi / (2 * FILM)) ** 2


def film(d_back):
    """Gate charge (C/m^2), sheet conductance (S), interface occupation."""
    rate = QE ** 2 * NT_SI * d_back * FILM ** 2 / (EPS * KB * T0)

    def rhs(z, v):
        return [v[1], rate * np.exp(v[0]),
                (d_back * np.exp(v[0]) / D_HIGH) ** POWER]
    v = solve_ivp(rhs, (0, 1), [0, 0, 0], method='DOP853',
                  rtol=1e-10, atol=1e-14).y[:, -1]
    charge = EPS * KB * T0 / QE * v[1] / FILM
    return charge, v[2] * FILM * conductivity(D_HIGH, T_MAIN), d_back * np.exp(v[0])


def mobility(d, T):
    """Local mobility in cm^2/(V s)."""
    return conductivity(d, T) / (QE * NT_SI * d) * 1e4


gate = []
for d_surface in (D_LOW, D_HIGH):
    c = brentq(lambda c: np.log(film(c * d_back_limit)[2] / d_surface), 0.5, 0.98)
    d_back = c * d_back_limit
    q1, g1, _ = film(d_back * (1 - 1e-4))
    q2, g2, _ = film(d_back * (1 + 1e-4))
    mu_fe = (g2 - g1) / (q2 - q1) * 1e4
    charge = film(d_back)[0]
    assert abs(mu_fe / mobility(d_surface, T_MAIN) - 1) < 0.03
    thick_film = np.sqrt(2 * EPS * KB * T0 * NT_SI * d_surface)
    assert abs(charge / thick_film - 1) < 0.02
    gate.append((charge, mu_fe))
slope_gate = np.log(gate[1][1] / gate[0][1]) / np.log(gate[1][0] / gate[0][0])
assert abs(slope_gate / (2 * (POWER - 1)) - 1) < 0.03
layer = np.sqrt(2 * EPS * KB * T0 / (QE ** 2 * NT_SI * D_HIGH)) * 1e9

# ---------- printed numbers ----------
print(f"T0 = {T0:.0f} K, k*T0 = {KT0_EV*1e3:.2f} meV")
print(f"site density = {NT:.1f} nm^-3, decay length 1/alpha = {1/ALPHA:.2f} nm")
print(f"sigma0 = {SIGMA0:.1e} S/m, relative permittivity = {EPS_R:.1f}")
print(f"bond count full/limit at s*T/T0 = 6: {ratio_6:.4f}, at 12: {ratio_12:.4f}")
print(f"critical n_c, 5000 sites: {n_small:.4f} +- {err_small:.4f}")
print(f"critical n_c, 24000 sites: {N_C:.4f} +- {err_nc:.4f} (used)")
print(f"B_c = pi*n_c = {B_C:.3f} +- {np.pi*err_nc:.3f}")
print(f"B_c for equal ranges = {B_EQUAL:.3f} +- {4*np.pi/3*err_equal:.3f}")
T_edge = T0 * (NT / N_C) ** (1 / 3) / (2 * ALPHA)
print(f"percolation level reaches DOS edge at T = {T_edge:.1f} K")
print(f"gamma product at {T_MAIN:.0f} K = {gamma_factor(T_MAIN):.4f}")
print(f"percolation level E_m at 100 K = {percolation_level(100)*KT0_EV*1e3:.1f} meV")
for d in (D_LOW, D_HIGH):
    y = np.log(d / gamma_factor(T_MAIN))
    print(f"100 K, d = {d:.0e}: Fermi level = {y*KT0_EV*1e3:.1f} meV")
    print(f"  barrier E_m-E_F = {(percolation_level(100)-y)*KT0_EV*1e3:.1f} meV")
    print(f"  sigma = {conductivity(d, 100):.3e} S/m")
    print(f"  mobility = {mobility(d, 100):.3e} cm^2/(V s)")
print(f"mobility ratio at 100 K = {mobility(D_HIGH,100)/mobility(D_LOW,100):.1f}")
print(f"sigma at 80 K, d = {D_HIGH:.0e}: {conductivity(D_HIGH, 80):.3e} S/m")
wrong = conductivity(D_HIGH, 100, B_EQUAL) / conductivity(D_HIGH, 100)
print(f"sigma(equal-range B_c)/sigma(true B_c) at 100 K = {wrong:.3e}")
for T in (80.0, 100.0):
    for d, s in zip(FILLINGS, sim[T]):
        formula = -np.log(conductivity(d, T) / SIGMA0)
        print(f"{T:.0f} K, d = {d:.0e}: s_c network {s:.2f}, formula {formula:.2f}")
print(f"300 K, d = {D_HIGH:.0e}: s_c network {sim[300.0][1]:.2f}")
print(f"  lower bound (no DOS edge, same E_F) {s_untruncated:.2f}, upper {s_range_only:.2f}")
print("dln(sigma)/dln(d) from networks, dilute: d = 1e-05 to 1e-04,")
print("  denser: d = 3e-04 to 1e-03")
for T in (80.0, 100.0, 300.0):
    print(f"{T:.0f} K: dilute {slope_dilute[T]:.3f}, denser {slope_dense[T]:.3f}, "
          f"T0/T {T0/T:.3f}")
print(f"Kirchhoff, 100 K: dln(G)/dln(d) = {slope_kirchhoff:.3f}")
print(f"Kirchhoff: mean ln(G/G0) + s_c = {np.mean(offsets):.2f}")
print(f"Kirchhoff: share of G kept by bonds with s < s_c+4 = {kept_mean:.3f}")
print(f"film thickness = {FILM*1e9:.0f} nm")
for d, (charge, mu_fe) in zip((D_LOW, D_HIGH), gate):
    print(f"interface d = {d:.0e}: gate charge/e = {charge/QE*1e-4:.3e} cm^-2")
    print(f"  field-effect mobility = {mu_fe:.3e} cm^2/(V s)")
print(f"dln(mu_FE)/dln(gate charge) = {slope_gate:.3f}, law {2*(POWER-1):.3f}")
print(f"accumulation length at d = {D_HIGH:.0e}: {layer:.2f} nm")
print("checks complete")
```

Printed output:

```
T0 = 400 K, k*T0 = 34.47 meV
site density = 1.0 nm^-3, decay length 1/alpha = 0.50 nm
sigma0 = 1.0e+07 S/m, relative permittivity = 3.0
bond count full/limit at s*T/T0 = 6: 0.9806, at 12: 1.0000
critical n_c, 5000 sites: 0.2242 +- 0.0041
critical n_c, 24000 sites: 0.2135 +- 0.0040 (used)
B_c = pi*n_c = 0.671 +- 0.013
B_c for equal ranges = 2.725 +- 0.009
percolation level reaches DOS edge at T = 167.3 K
gamma product at 100 K = 1.1107
percolation level E_m at 100 K = -53.2 meV
100 K, d = 1e-05: Fermi level = -400.5 meV
  barrier E_m-E_F = 347.2 meV
  sigma = 3.165e-11 S/m
  mobility = 1.975e-10 cm^2/(V s)
100 K, d = 1e-04: Fermi level = -321.1 meV
  barrier E_m-E_F = 267.9 meV
  sigma = 3.165e-07 S/m
  mobility = 1.975e-07 cm^2/(V s)
mobility ratio at 100 K = 1000.0
sigma at 80 K, d = 1e-04: 4.595e-09 S/m
sigma(equal-range B_c)/sigma(true B_c) at 100 K = 3.666e-03
80 K, d = 1e-05: s_c network 46.97, formula 46.83
80 K, d = 1e-04: s_c network 35.54, formula 35.32
80 K, d = 3e-04: s_c network 30.17, formula 29.82
80 K, d = 1e-03: s_c network 24.70, formula 23.80
100 K, d = 1e-05: s_c network 40.45, formula 40.29
100 K, d = 1e-04: s_c network 31.24, formula 31.08
100 K, d = 3e-04: s_c network 27.08, formula 26.69
100 K, d = 1e-03: s_c network 22.50, formula 21.87
300 K, d = 1e-04: s_c network 16.23
  lower bound (no DOS edge, same E_F) 16.18, upper 17.31
dln(sigma)/dln(d) from networks, dilute: d = 1e-05 to 1e-04,
  denser: d = 3e-04 to 1e-03
80 K: dilute 4.962, denser 4.539, T0/T 5.000
100 K: dilute 4.000, denser 3.806, T0/T 4.000
300 K: dilute 1.343, denser 1.357, T0/T 1.333
Kirchhoff, 100 K: dln(G)/dln(d) = 4.000
Kirchhoff: mean ln(G/G0) + s_c = 1.11
Kirchhoff: share of G kept by bonds with s < s_c+4 = 0.854
film thickness = 500 nm
interface d = 1e-05: gate charge/e = 3.364e+10 cm^-2
  field-effect mobility = 1.977e-10 cm^2/(V s)
interface d = 1e-04: gate charge/e = 1.069e+11 cm^-2
  field-effect mobility = 1.975e-07 cm^2/(V s)
dln(mu_FE)/dln(gate charge) = 5.976, law 6.000
accumulation length at d = 1e-04: 10.69 nm
checks complete
```
